# Berry curvature of heavy- and light-hole doublets in the spherical Luttinger model: a numerical check

```python
"""Berry curvature of the heavy- and light-hole doublets, spherical Luttinger model.

Result under test: with A_i = i<u|d_i u> inside a doublet and
F_ij = d_i A_j - d_j A_i - i[A_i, A_j], the curvature vector is
    heavy holes: -(n.J) P n / k^2      light holes: +3 (n.J) P n / k^2
so both have eigenvalues +-3/(2 k^2).  n = k/|k|, J = spin-3/2 matrices,
P = projector on the doublet.  Hole energies are counted positive.
g1, g2, g3 are Luttinger parameters; the spherical model has g2 = g3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)],
                    dtype=complex)


J = spin_matrices(1.5)
SIGMA = 2 * spin_matrices(0.5)
HEAVY, LIGHT = [0, 1], [2, 3]          # positions in ascending hole energy


def dot(vector, matrices):
    return np.einsum('i,ijk->jk', vector, matrices)


def luttinger(k, g1, g2, g3):
    """Cubic Luttinger Hamiltonian in units of hbar^2/(2m)."""
    ham = (g1 + 2.5 * g2) * np.dot(k, k) * np.eye(4, dtype=complex)
    for a in range(3):
        ham -= 2 * g2 * k[a]**2 * J[a] @ J[a]
        b = (a + 1) % 3
        ham -= 2 * g3 * k[a] * k[b] * (J[a] @ J[b] + J[b] @ J[a])
    return ham


def projector(ham, k, bands):
    vec = np.linalg.eigh(ham(k))[1][:, bands]
    return vec @ vec.conj().T


def projector_gradient(ham, k, bands):
    step = 1e-4 * np.linalg.norm(k)
    return [(projector(ham, k + step * e, bands)
             - projector(ham, k - step * e, bands)) / (2 * step)
            for e in np.eye(3)]


def curvature(ham, k, bands):
    """Gauge-covariant curvature vector from numerical projectors."""
    p = projector(ham, k, bands)
    d = projector_gradient(ham, k, bands)
    return np.array([1j * p @ (d[a] @ d[b] - d[b] @ d[a]) @ p
                     for a, b in ((1, 2), (2, 0), (0, 1))])


def scaled_size(ham, k, bands):
    """k^2 times the largest eigenvalue of the radial curvature."""
    radial = dot(k / np.linalg.norm(k), curvature(ham, k, bands))
    return np.dot(k, k) * np.linalg.eigvalsh(radial)[-1]


# ---- curvature from diagonalization against the derived operators
k_test = np.array([0.4, -0.7, 0.9])
n_test = k_test / np.linalg.norm(k_test)
for g1, g in ((7.0, 2.6), (4.0, 0.5)):
    def ham_s(k):
        return luttinger(k, g1, g, g)
    for bands, factor in ((HEAVY, -1), (LIGHT, 3)):
        numeric = curvature(ham_s, k_test, bands)
        op = factor * dot(n_test, J) @ projector(ham_s, k_test, bands)
        derived = np.array([c * op for c in n_test]) / np.dot(k_test, k_test)
        assert np.allclose(numeric, derived, atol=1e-6)
        assert abs(scaled_size(ham_s, k_test, bands) - 1.5) < 1e-6

# ---- curl and commutator separately, from explicit frames
H_ANGLE = 1e-3


def rotation(theta, phi):
    return expm(-1j * phi * J[2]) @ expm(-1j * theta * J[1])


def heavy_frame(theta, phi):
    return rotation(theta, phi)[:, [0, 3]]


def light_frame(theta, phi):
    return rotation(theta, phi)[:, [1, 2]]


def transported_frame(theta, phi):
    return light_frame(theta, phi) @ expm(1j * theta * SIGMA[1])


def connection(frame, t, p):
    h, bra = H_ANGLE, frame(t, p).conj().T
    return (1j * bra @ (frame(t + h, p) - frame(t - h, p)) / (2 * h),
            1j * bra @ (frame(t, p + h) - frame(t, p - h)) / (2 * h))


def curvature_parts(frame, t, p):
    h = H_ANGLE
    a_t, a_p = connection(frame, t, p)
    curl = (connection(frame, t + h, p)[1] - connection(frame, t - h, p)[1]
            - connection(frame, t, p + h)[0]
            + connection(frame, t, p - h)[0]) / (2 * h)
    return curl / np.sin(t), -1j * (a_t @ a_p - a_p @ a_t) / np.sin(t)


theta, phi = 1.1, 0.6
n_dir = np.array([np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi),
                  np.cos(theta)])
h_dir = luttinger(n_dir, 7.0, 2.6, 2.6)
assert np.allclose(h_dir @ heavy_frame(theta, phi),
                   (7 - 5.2) * heavy_frame(theta, phi))
assert np.allclose(h_dir @ light_frame(theta, phi),
                   (7 + 5.2) * light_frame(theta, phi))
a_t, a_p = connection(light_frame, theta, phi)
FD_TOL = 3e-5                          # second-order error of H_ANGLE
assert np.allclose(a_t, SIGMA[1], atol=FD_TOL)
assert np.allclose(a_p, SIGMA[2] / 2 * np.cos(theta)
                   - SIGMA[0] * np.sin(theta), atol=FD_TOL)
heavy_curl, heavy_comm = curvature_parts(heavy_frame, theta, phi)
light_curl, light_comm = curvature_parts(light_frame, theta, phi)
moved_curl, moved_comm = curvature_parts(transported_frame, theta, phi)
cot = 1 / np.tan(theta)
assert np.allclose(heavy_curl, -1.5 * SIGMA[2], atol=FD_TOL)
assert np.allclose(heavy_comm, 0, atol=FD_TOL)
assert np.allclose(light_curl, -SIGMA[2] / 2 - cot * SIGMA[0], atol=FD_TOL)
assert np.allclose(light_comm, 2 * SIGMA[2] + cot * SIGMA[0], atol=FD_TOL)
assert np.allclose(moved_comm, 0, atol=FD_TOL)
moved_eigs = np.linalg.eigvalsh((moved_curl + moved_curl.conj().T) / 2)
assert np.allclose(moved_eigs, [-1.5, 1.5], atol=FD_TOL)


# ---- holonomy of a finite loop from overlaps of numerical eigenvectors
def loop_trace(bands, polar, points=1500):
    frames = []
    for az in 2 * np.pi * np.arange(points) / points:
        k = np.array([np.sin(polar) * np.cos(az), np.sin(polar) * np.sin(az),
                      np.cos(polar)])
        frames.append(np.linalg.eigh(luttinger(k, 7.0, 2.6, 2.6))[1][:, bands])
    frames.append(frames[0])
    total = np.eye(2, dtype=complex)
    for old, new in zip(frames[:-1], frames[1:]):
        left, _, right = np.linalg.svd(new.conj().T @ old)
        total = left @ right @ total
    return np.trace(total).real


polar = np.radians(50)
trace_heavy, trace_light = loop_trace(HEAVY, polar), loop_trace(LIGHT, polar)
root = np.sqrt(np.cos(polar)**2 / 4 + np.sin(polar)**2)
trace_diagonal = -2 * np.cos(np.pi * np.cos(polar))
assert abs(trace_heavy + 2 * np.cos(3 * np.pi * np.cos(polar))) < 1e-3
assert abs(trace_light + 2 * np.cos(2 * np.pi * root)) < 1e-3
assert abs(trace_light - trace_diagonal) > 0.5


# ---- anomalous velocity from the time-dependent equation (atomic units)
def driven_velocity(column, bands, factor, force=0.01, ramp=40.0, dt=0.02):
    def k_at(t):
        shift = t / 2 - ramp / (2 * np.pi) * np.sin(np.pi * t / ramp)
        return np.array([force * (shift - ramp / 2), 0.0, 1.0])
    psi = rotation(np.arctan(force * ramp / 2), np.pi)[:, column]
    for i in range(round(ramp / dt)):
        e, v = np.linalg.eigh(luttinger(k_at((i + 0.5) * dt), 7, 2.6, 2.6) / 2)
        psi = v @ (np.exp(-1j * e * dt) * (v.conj().T @ psi))
    k_end, dy = k_at(ramp), np.array([0, 1e-3, 0])
    v_y = (luttinger(k_end + dy, 7, 2.6, 2.6)
           - luttinger(k_end - dy, 7, 2.6, 2.6)) / (2 * 2e-3)
    part = projector(lambda k: luttinger(k, 7, 2.6, 2.6), k_end, bands) @ psi
    helicity = (part.conj() @ J[2] @ part).real
    return (psi.conj() @ v_y @ psi).real / force, factor * helicity, helicity


drive_heavy = driven_velocity(0, HEAVY, -1)
drive_light = driven_velocity(1, LIGHT, 3)
for simulated, predicted, _ in (drive_heavy, drive_light):
    assert abs(simulated / predicted - 1) < 0.02   # higher orders in force

# ---- spherical coupling as least-squares fit to the cubic Hamiltonian
G1, G2, G3 = 7.0, 2.0, 3.0
top = bottom = 0.0
for z, w in zip(*np.polynomial.legendre.leggauss(6)):
    for az in 2 * np.pi * np.arange(12) / 12:
        s = np.sqrt(1 - z * z)
        k = np.array([s * np.cos(az), s * np.sin(az), z])
        unit = luttinger(k, 0, 1, 1)
        top += w * np.trace(unit @ luttinger(k, 0, G2, G3)).real
        bottom += w * np.trace(unit @ unit).real
G = top / bottom
assert abs(G - (2 * G2 + 3 * G3) / 5) < 1e-10

# ---- worked example: energies in meV, lengths in nm
q, hbar, m0 = const.e, const.hbar, const.m_e
C = hbar**2 / (2 * m0) / q * 1e21      # hbar^2/(2m) in meV nm^2
ENERGY, TEMP, FIELD = 10.0, 77.0, 100.0          # meV, K, V/cm
MOBILITY, DENSITY = 5000.0, 1e16                 # cm^2/Vs, cm^-3
DELTA, ASYM = 340.0, 80.0                        # meV, meV nm^3
kT = const.k * TEMP / q * 1e3
field_si = FIELD * 100
tau = MOBILITY * 1e-4 * m0 / (G1 - 2 * G) / q
broadening = hbar / tau / q * 1e3


def spherical(k):
    return C * luttinger(k, G1, G, G)


def cubic(k):
    return C * luttinger(k, G1, G2, G3)


def asymmetric(k):
    ham = cubic(k)
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        ham = ham + ASYM * k[a] * (k[b]**2 - k[c]**2) * J[a]
    return ham


L_ORB = np.array([np.kron(x, np.eye(2)) for x in spin_matrices(1)])
S_SPIN = np.array([np.kron(np.eye(3), x) for x in spin_matrices(0.5)])
L_DOT_S = sum(a @ b for a, b in zip(L_ORB, S_SPIN))


def six_band(k, delta=DELTA):
    kl = dot(k, L_ORB)
    return (C * ((G1 + 4 * G) * np.dot(k, k) * np.eye(6) - 6 * G * kl @ kl)
            + delta / 3 * (np.eye(6) - 2 * L_DOT_S))


rows = {}
for name, bands, g_eff in (('heavy', HEAVY, G1 - 2 * G),
                           ('light', LIGHT, G1 + 2 * G)):
    size = np.sqrt(ENERGY / (C * g_eff))
    kz = np.array([0, 0, size])
    level = np.linalg.eigvalsh(spherical(kz))
    assert abs(level[bands[0]] - ENERGY) < 1e-9
    omega = scaled_size(spherical, kz, bands) / size**2
    assert abs(omega * size**2 - 1.5) < 1e-6
    dz = np.array([0, 0, 1e-4 * size])
    slope = (np.linalg.eigvalsh(spherical(kz + dz))[bands[0]]
             - np.linalg.eigvalsh(spherical(kz - dz))[bands[0]]) / (2 * dz[2])
    v_group = slope * 1e-3 * q * 1e-9 / hbar
    v_anom = q * field_si * omega * 1e-18 / hbar
    grad = projector_gradient(spherical, kz, bands)[0]
    metric = np.trace(projector(spherical, kz, bands) @ grad @ grad).real
    link = np.sqrt(metric / 2)         # interband connection per state, nm
    assert abs(link * size - np.sqrt(3) / 2) < 1e-6
    gap = level[2] - level[0]
    k110 = size * np.array([1, 1, 0]) / np.sqrt(2)
    pair = np.linalg.eigvalsh(asymmetric(k110))[bands]
    rows[name] = [
        ('wavevector (1/nm)', size),
        ('curvature (nm^2)', omega),
        ('group velocity (m/s)', v_group),
        ('anomalous velocity (m/s)', v_anom),
        ('anomalous / group velocity', v_anom / v_group),
        ('heavy-light gap at this k (meV)', gap),
        ('interband connection (nm)', link),
        ('field mixing / gap', field_si * link * 1e-6 / gap),
        ('collision broadening / gap', broadening / gap),
        ('k gained between collisions / k',
         q * field_si * tau / hbar * 1e-9 / size),
        ('energy gained between collisions (meV)',
         field_si * v_group * tau * 1e3),
        ('asymmetry splitting along [110] (meV)', pair[1] - pair[0]),
        ('six-band k^2*curvature, radial', scaled_size(six_band, kz, bands)),
        ('six-band energy (meV)', np.linalg.eigvalsh(six_band(kz))[bands[0]]),
    ]
    stiff = scaled_size(lambda k: six_band(k, 1e3 * DELTA), kz, bands)
    assert abs(stiff - 1.5) < 2e-3     # split-off band far away
    if name == 'heavy':
        assert abs(scaled_size(six_band, kz, bands) - 1.5) < 1e-5

warped = {}
for label, d in (('[100]', (1, 0, 0)), ('[110]', (1, 1, 0)),
                 ('[111]', (1, 1, 1))):
    k = 0.3 * np.array(d) / np.linalg.norm(d)
    warped[label] = [scaled_size(cubic, k, b) for b in (HEAVY, LIGHT)]
assert np.allclose(warped['[100]'], 1.5 * (G3 / G2)**2, atol=1e-5)

states = sum(quad(lambda k: k * k * np.exp(-C * g * k * k / kT) / np.pi**2,
                  0, 12 * np.sqrt(kT / (C * g)))[0]
             for g in (G1 - 2 * G, G1 + 2 * G)) * 1e21

print(f'frame test: theta = {theta:.2f} rad, curvature in units 1/k^2')
print(f'heavy, upper helicity: curl {heavy_curl[0, 0].real:.4f}, '
      f'commutator {abs(heavy_comm[0, 0]):.4f}')
print(f'light, upper helicity: curl {light_curl[0, 0].real:.4f}, '
      f'commutator {light_comm[0, 0].real:.4f}, '
      f'sum {(light_curl + light_comm)[0, 0].real:.4f}')
print(f'light, off-diagonal: curl {light_curl[0, 1].real:.4f}, '
      f'commutator {light_comm[0, 1].real:.4f}')
print(f'light, transported frame: curl eigenvalues {moved_eigs[0]:.4f}, '
      f'{moved_eigs[1]:.4f}; largest commutator {abs(moved_comm).max():.4f}')
print(f'loop at {np.degrees(polar):.0f} deg, holonomy trace: '
      f'heavy {trace_heavy:.4f}, light {trace_light:.4f}')
print(f'light trace if off-diagonal connection dropped: {trace_diagonal:.4f}')
for name, (sim, pred, hel) in (('heavy', drive_heavy), ('light', drive_light)):
    print(f'driven {name} (atomic units, k=1): transverse velocity/force '
          f'{sim:.4f}, predicted {pred:.4f}, final helicity {hel:.4f}')
print(f'inputs: g1 {G1:.1f}, g2 {G2:.1f}, g3 {G3:.1f}; fitted g {G:.2f}')
print(f'hole energy {ENERGY:.1f} meV; temperature {TEMP:.0f} K; '
      f'3kT/2 = {1.5 * kT:.2f} meV')
print(f'field {FIELD:.0f} V/cm; mobility {MOBILITY:.0f} cm^2/Vs; '
      f'density {DENSITY:.1e} cm^-3')
print(f'split-off energy {DELTA / 1e3:.2f} eV; '
      f'asymmetry coefficient {ASYM / 1e3:.2f} eV nm^3')
print(f'hbar^2/(2m) = {C:.3f} meV nm^2')
print(f'masses (free-electron masses): heavy {1 / (G1 - 2 * G):.4f}, '
      f'light {1 / (G1 + 2 * G):.4f}')
print(f'collision time {tau * 1e12:.3f} ps; broadening {broadening:.3f} meV')
for name, entries in rows.items():
    for label, value in entries:
        print(f'{name}: {label} = {value:.4g}')
for label, (hh, lh) in warped.items():
    print(f'cubic model {label}: k^2*curvature heavy {hh:.4f}, light {lh:.4f}')
print(f'thermal density of states {states:.3e} cm^-3; '
      f'band-edge occupation {DENSITY / states:.4f}')
print('finished without a failed check')
```

Running it gives:

```
frame test: theta = 1.10 rad, curvature in units 1/k^2
heavy, upper helicity: curl -1.5000, commutator 0.0000
light, upper helicity: curl -0.5000, commutator 2.0000, sum 1.5000
light, off-diagonal: curl -0.5090, commutator 0.5090
light, transported frame: curl eigenvalues -1.5000, 1.5000; largest commutator 0.0000
loop at 50 deg, holonomy trace: heavy -1.9496, light -0.9716
light trace if off-diagonal connection dropped: 0.8674
driven heavy (atomic units, k=1): transverse velocity/force -1.4989, predicted -1.5000, final helicity 1.5000
driven light (atomic units, k=1): transverse velocity/force 1.3836, predicted 1.3846, final helicity 0.4615
inputs: g1 7.0, g2 2.0, g3 3.0; fitted g 2.60
hole energy 10.0 meV; temperature 77 K; 3kT/2 = 9.95 meV
field 100 V/cm; mobility 5000 cm^2/Vs; density 1.0e+16 cm^-3
split-off energy 0.34 eV; asymmetry coefficient 0.08 eV nm^3
hbar^2/(2m) = 38.100 meV nm^2
masses (free-electron masses): heavy 0.5556, light 0.0820
collision time 1.579 ps; broadening 0.417 meV
heavy: wavevector (1/nm) = 0.3819
heavy: curvature (nm^2) = 10.29
heavy: group velocity (m/s) = 7.957e+04
heavy: anomalous velocity (m/s) = 156.3
heavy: anomalous / group velocity = 0.001964
heavy: heavy-light gap at this k (meV) = 57.78
heavy: interband connection (nm) = 2.268
heavy: field mixing / gap = 0.0003925
heavy: collision broadening / gap = 0.007213
heavy: k gained between collisions / k = 0.06284
heavy: energy gained between collisions (meV) = 1.257
heavy: asymmetry splitting along [110] (meV) = 0.5685
heavy: six-band k^2*curvature, radial = 1.5
heavy: six-band energy (meV) = 10
light: wavevector (1/nm) = 0.1467
light: curvature (nm^2) = 69.72
light: group velocity (m/s) = 2.072e+05
light: anomalous velocity (m/s) = 1059
light: anomalous / group velocity = 0.005113
light: heavy-light gap at this k (meV) = 8.525
light: interband connection (nm) = 5.904
light: field mixing / gap = 0.006926
light: collision broadening / gap = 0.04889
light: k gained between collisions / k = 0.1636
light: energy gained between collisions (meV) = 3.272
light: asymmetry splitting along [110] (meV) = 0.2849
light: six-band k^2*curvature, radial = 1.498
light: six-band energy (meV) = 9.892
cubic model [100]: k^2*curvature heavy 3.3750, light 3.3750
cubic model [110]: k^2*curvature heavy 1.1613, light 1.1613
cubic model [111]: k^2*curvature heavy 0.9444, light 0.9444
thermal density of states 1.428e+18 cm^-3; band-edge occupation 0.0070
finished without a failed check
```
